# Reduced Matrix Element of a Coupled Product of Two Tensor Operators: test program

```python
# Result under test (hbar=1, Condon-Shortley). Reduced elements are defined by
#   <j m|T^k_q|j' m'> = (-1)^(j-m) (j k j'; -m q m') <j||T||j'>.
# For X^K_Q = sum <k1 q1 k2 q2|K Q> T_q1 U_q2, with T and U on the same system,
#   <j||X^K||j'> = (-1)^(K+j+j') sqrt(2K+1) sum_{multiplets j''}
#                  {k1 k2 K; j' j j''} <j||T||j''><j''||U||j'>,
#   <j||[JxJ]^2||j> = sqrt(j(j+1)(2j-1)(2j+1)(2j+3)/6).
# Example: quadrupole Theta_q = -sum r^2 C^2_q of O 2p^4 3P, in L and J bases.
# Names tj, tk hold twice the angular momentum; components run m = j ... -j.
import numpy as np
from functools import lru_cache
from scipy.linalg import null_space, block_diag
from scipy.special import eval_legendre
from scipy import constants
from sympy import Rational
from sympy.physics.wigner import wigner_6j, wigner_3j
from pyscf import gto, scf, mcscf, lib
lib.num_threads(1)
sq = np.sqrt
rng = np.random.default_rng(1)

def ph(t):
    assert t % 2 == 0
    return (-1)**(t//2)
def tri(a, b, c):
    return (a+b+c) % 2 == 0 and abs(a-b) <= c <= a+b
def jmats(tj):
    j = tj/2; m = j-np.arange(tj+1)
    return np.diag(m), np.diag(sq((j-m[1:])*(j+m[1:]+1)), 1)
def vec(Jz, Jp):
    return np.array([-Jp/sq(2), Jz, Jp.conj().T/sq(2)])
def com(A, B):
    return A@B-B@A

@lru_cache(None)
def cg(t1, t2):  # Clebsch-Gordan arrays [m1,m2,M] from highest weight + lowering
    z1, p1 = jmats(t1); z2, p2 = jmats(t2); e1, e2 = np.eye(t1+1), np.eye(t2+1)
    M = np.diag(np.kron(z1, e2)+np.kron(e1, z2)); P = np.kron(p1, e2)+np.kron(e1, p2)
    out = {}
    for tJ in range(abs(t1-t2), t1+t2+1, 2):
        idx = np.where(abs(M-tJ/2) < 1e-9)[0]
        h = np.linalg.svd(P[:, idx])[2][-1]
        v = np.zeros(len(M)); v[idx] = h*np.sign(h[0]); cols = [v]
        for _ in range(tJ):
            v = P.T@v; v = v/np.linalg.norm(v); cols.append(v)
        out[tJ] = np.array(cols).T.reshape(t1+1, t2+1, tJ+1)
    return out

@lru_cache(None)
def sixj(a, b, c, d, e, f):  # Racah formula
    if not (tri(a, b, c) and tri(a, e, f) and tri(d, b, f) and tri(d, e, c)):
        return 0.0
    return float(wigner_6j(*[Rational(x, 2) for x in (a, b, c, d, e, f)]))
def sixj_overlap(a, b, ab, c, J, bc):  # from the recoupling overlap
    left = np.einsum('xye,ez->xyz', cg(a, b)[ab], cg(ab, c)[J][:, :, 0])
    right = np.einsum('yzf,xf->xyz', cg(b, c)[bc], cg(a, bc)[J][:, :, 0])
    return np.sum(left*right)*ph(a+b+c+J)/sq((ab+1)*(bc+1))

def red(T, tk, tj, tjp, tol=1e-10):  # reduced element; asserts Wigner-Eckart form
    if not tri(tjp, tk, tj):
        assert abs(T).max() < tol
        return 0.0
    C = (-1)**tk*cg(tjp, tk)[tj].transpose(1, 2, 0)/sq(tj+1)
    R = np.sum(T*C)
    assert abs(T-R*C).max() < tol
    return R
def couple(T, k1, U, k2, K):
    return np.einsum('abQ,aij,bjk->Qik', cg(k1, k2)[K], T, U, optimize=True)
def term(k1, k2, K, tj, tjp, tm, RT, RU):
    s = sixj(k1, k2, K, tjp, tj, tm)
    return 0.0 if s == 0 else ph(K+tj+tjp)*sq(K+1)*s*RT*RU

# 3j form equals (-1)^(2k) CG/sqrt(2j+1); exchange symmetry of CG
for tj, tk, tp in [(2, 2, 2), (3, 1, 2), (1, 3, 4), (3, 4, 3), (4, 2, 2)]:
    for i in range(tj+1):
        for q in range(tk+1):
            for n in range(tp+1):
                w = float(wigner_3j(*[Rational(x, 2) for x in
                          (tj, tk, tp, -(tj-2*i), tk-2*q, tp-2*n)]))
                assert abs((-1)**i*w-(-1)**tk*cg(tp, tk)[tj][n, q, i]/sq(tj+1)) < 1e-12
    assert abs(cg(tp, tk)[tj]-ph(tp+tk-tj)*cg(tk, tp)[tj].transpose(1, 0, 2)).max() < 1e-12

# general theorem with random tensors built from commutators only
mult = [0, 1, 1, 2, 2, 3, 4]
off = np.cumsum([0]+[t+1 for t in mult]); D = off[-1]
Jz = block_diag(*[jmats(t)[0] for t in mult]); Jp = block_diag(*[jmats(t)[1] for t in mult])
mz = np.diag(Jz)
def random_tensor(tk):
    k = tk/2; basis = []
    for a in range(D):
        for b in range(D):
            if abs(mz[a]-mz[b]-k) < 1e-9:
                E = np.zeros((D, D)); E[a, b] = 1; basis.append(E)
    basis = np.array(basis)
    N = null_space(np.array([com(Jp, E).ravel() for E in basis]).T)
    c = N@(rng.normal(size=N.shape[1])+1j*rng.normal(size=N.shape[1]))
    T = [np.tensordot(c, basis, 1)]
    for i in range(tk):
        q = k-i; T.append(com(Jp.T, T[-1])/sq((k+q)*(k-q+1)))
    return np.array(T)
def redtable(T, tk):
    return np.array([[red(T[:, off[a]:off[a+1], off[b]:off[b+1]], tk, mult[a], mult[b])
                      for b in range(len(mult))] for a in range(len(mult))], dtype=complex)
err = 0; trunc = 0; count = 0
for k1, k2 in [(2, 2), (2, 4), (4, 2), (1, 1), (1, 2), (2, 1), (3, 2), (1, 3)]:
    T, U = random_tensor(k1), random_tensor(k2)
    RT, RU = redtable(T, k1), redtable(U, k2)
    for K in range(abs(k1-k2), k1+k2+1, 2):
        X = couple(T, k1, U, k2, K)
        assert abs(com(Jp, X[0])).max() < 1e-10 and abs(com(Jp.T, X[-1])).max() < 1e-10
        for i in range(K+1):
            q = K/2-i
            assert abs(com(Jz, X[i])-q*X[i]).max() < 1e-10
            if i < K:
                assert abs(com(Jp.T, X[i])-sq((K/2+q)*(K/2-q+1))*X[i+1]).max() < 1e-10
        RX = redtable(X, K)
        for a, tj in enumerate(mult):
            for b, tp in enumerate(mult):
                ts = [term(k1, k2, K, tj, tp, tm, RT[a, c], RU[c, b]) for c, tm in enumerate(mult)]
                err = max(err, abs(RX[a, b]-sum(ts))); count += abs(RX[a, b]) > 1e-8
                if a == b:
                    trunc = max(trunc, abs(RX[a, b]-ts[a]))
        for tj in range(5):
            for tp in range(5):
                for tm in range(5):
                    if not (tri(tp, k2, tm) and tri(tm, k1, tj)):
                        continue
                    S = np.einsum('abQ,nbe,eam->nQm', cg(k1, k2)[K], cg(tp, k2)[tm],
                                  cg(tm, k1)[tj], optimize=True)
                    if not tri(tp, K, tj):
                        assert abs(S).max() < 1e-12
                        continue
                    s = sixj(k1, k2, K, tp, tj, tm)
                    assert abs(S-ph(K+tj+tp)*sq((tm+1)*(K+1))*s*cg(tp, K)[tj]).max() < 1e-12
                    assert abs(sixj_overlap(tp, k2, tm, k1, tj, K)-s) < 1e-12
                    assert abs(sixj_overlap(k1, k2, K, tp, tj, tm)-s) < 1e-12
assert err < 1e-10 and trunc > 0.1 and count > 100
print(f"random tensors: {count} nonzero reduced elements, max error {err:.1e}")
print(f"random tensors: max error of diagonal elements if only the initial multiplet is kept {trunc:.3f}")

# products of J with itself
def jj2(j):
    return sq(max(j*(j+1)*(2*j-1)*(2*j+1)*(2*j+3)/6, 0))
print("j, <j||J||j> (hbar), {1 1 2;j j j}, <j||[JxJ]^2||j> matrix, formula (hbar^2)")
for tj in range(1, 13):
    j = tj/2; z, p = jmats(tj); J = vec(z, p); one = np.eye(tj+1)
    RJ = red(J, 2, tj, tj)
    assert abs(RJ-sq(j*(j+1)*(2*j+1))) < 1e-10
    X0, X1, X2 = (couple(J, 2, J, 2, K) for K in (0, 2, 4))
    assert abs(X0[0]+j*(j+1)*one/sq(3)).max() < 1e-10 and abs(X1+J/sq(2)).max() < 1e-10
    assert abs(X2[2]-(3*z@z-j*(j+1)*one)/sq(6)).max() < 1e-10
    for K, X in ((0, X0), (2, X1), (4, X2)):
        assert abs(red(X, K, tj, tj)-term(2, 2, K, tj, tj, tj, RJ, RJ)) < 1e-9
    R2 = red(X2, 4, tj, tj)
    assert abs(R2-jj2(j)) < 1e-9
    assert abs(cg(tj, 2)[tj][0, 1, 0]-sq(j/(j+1))) < 1e-12
    for i in range(1, tj+1):
        m = j-i
        assert abs(cg(tj, 2)[tj][i, 0, i-1]+sq((j-m)*(j+m+1)/(2*j*(j+1)))) < 1e-12
    if tj >= 2:
        assert abs(cg(tj, 4)[tj][2, 0, 0]-sq(6/((j+1)*(2*j+3)))) < 1e-12
        assert abs(cg(tj, 4)[tj][0, 2, 0]-sq(j*(2*j-1)/((j+1)*(2*j+3)))) < 1e-12
        s = sixj_overlap(2, 2, 4, tj, tj, tj)
        assert abs(s-(-1)**tj*sq((2*j-1)*(2*j+3)/(30*j*(j+1)*(2*j+1)))) < 1e-12
    if tj <= 5:
        print(f"  {j:.1f}  {RJ:.6f}  {sixj(2,2,4,tj,tj,tj):+.6f}  {R2:.6f}  {jj2(j):.6f}")
    if tj == 4:
        low = (red(X0, 0, 4, 4), red(X1, 2, 4, 4))
print(f"j=2: <||[JxJ]^0||> = {low[0]:.6f}, <||[JxJ]^1||> = {low[1]:.6f} hbar^2")

# spherical harmonics C^k: reduced elements by quadrature
xg, wg = np.polynomial.legendre.leggauss(20)
def redC(l, k, lp):
    if (l+k+lp) % 2 or not tri(2*l, 2*k, 2*lp):
        return 0.0
    I = sq((2*l+1)*(2*lp+1))/2*np.sum(wg*eval_legendre(l, xg)*eval_legendre(k, xg)*eval_legendre(lp, xg))
    return I*sq(2*l+1)/cg(2*lp, 2*k)[2*l][lp, k, l]
for l in range(5):
    for lp in range(5):
        for K, ref in ((4, sq(2/3)*redC(l, 2, lp)), (2, 0.0)):
            tot = sum(term(2, 2, K, 2*l, 2*lp, 2*n, redC(l, 1, n), redC(n, 1, lp)) for n in range(7))
            assert abs(tot-ref) < 1e-11
tot = 0
for n in (0, 2):
    t = term(2, 2, 4, 2, 2, 2*n, redC(1, 1, n), redC(n, 1, 1)); tot += t
    print(f"p: l''={n} <1||C1||l''>={redC(1,1,n):+.6f} <l''||C1||1>={redC(n,1,1):+.6f} "
          f"6j={sixj(2,2,4,2,2,2*n):+.6f} term={t:+.6f}")
assert abs(tot/sq(2/3)+sq(6/5)) < 1e-12
print(f"p: <1||[C1xC1]^2||1>={tot:+.6f}, <1||C2||1> theorem {tot/sq(2/3):+.6f} quadrature {redC(1,2,1):+.6f}")

# oxygen 3P: CASSCF(4,3) averaged over the three M_S=1 components
mol = gto.M(atom='O 0 0 0', basis='aug-cc-pvtz', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None
occ = np.zeros(mol.nao); occ[:5] = [2, 2, 4/3, 4/3, 4/3]
mf.get_occ = lambda e=None, c=None: occ.copy()
mf.kernel()
mc = mcscf.CASSCF(mf, 3, (3, 1)).state_average_([1/3]*3)
mc.chkfile = None; mc.conv_tol = 1e-10; mc.conv_tol_grad = 3e-6; mc.max_cycle_macro = 100
mc.kernel()
assert mc.converged and np.ptp(mc.e_states) < 1e-5
tol = 1e-4  # properties are linear in the residual orbital gradient
core, act = mc.mo_coeff[:, :2], mc.mo_coeff[:, 2:5]
Lc = [act.T@(-1j*A)@act for A in mol.intor('int1e_cg_irxp')]
assert abs(com(Lc[0], Lc[1])-1j*Lc[2]).max() < tol
assert abs(sum(A@A for A in Lc)-2*np.eye(3)).max() < tol
Lm = Lc[0]-1j*Lc[1]; v = np.linalg.eigh(Lc[2])[1][:, 2]
V = np.array([v, Lm@v/sq(2), Lm@Lm@v/2]).T
rr = mol.intor('int1e_rr').reshape(3, 3, mol.nao, mol.nao)
xx, yy, zz, xy, xz, yz = rr[0, 0], rr[1, 1], rr[2, 2], rr[0, 1], rr[0, 2], rr[1, 2]
r2C = [sq(3/8)*(xx-yy+2j*xy), -sq(1.5)*(xz+1j*yz), (2*zz-xx-yy)/2,
       sq(1.5)*(xz-1j*yz), sq(3/8)*(xx-yy-2j*xy)]
D0 = 2*core@core.T+act@act.T  # 1s2 2s2 and the full alpha 2p shell
Th = np.array([-V.conj().T@(np.sum(D0*A)*np.eye(3)+act.T@A@act)@V for A in r2C])
r2 = np.trace(act.T@(xx+yy+zz)@act)/3
L = vec(*jmats(2)); LL = couple(L, 2, L, 2, 4)
thL = -r2*(tot/sq(2/3))/jj2(1)
dev = abs(Th-thL*LL).max()
assert dev < tol and abs(thL-sq(6)*r2/5) < 1e-12
print(f"O 3P SA-CASSCF(4,3)/aug-cc-pVTZ energy = {mc.e_tot:.5f} hartree")
print(f"<r^2>_2p = {r2:.4f} a0^2, theta_L = {thL:.4f} e a0^2/hbar^2")
print(f"Theta_zz(M_L=1) = {Th[2][0,0].real:+.4f}, Theta_zz(M_L=0) = {Th[2][1,1].real:+.4f} e a0^2")
print(f"max |Theta_q - theta_L [LxL]^2_q| = {dev:.1e} e a0^2")

# coupled states |(L=1,S=1)J M>
W = {t: cg(2, 2)[t].reshape(9, t+1) for t in (0, 2, 4)}
def block(T, a, b):
    return np.array([W[a].T@np.kron(A, np.eye(3))@W[b] for A in T])
RL = {(a, b): red(block(L, a, b), 2, a, b) for a in W for b in W}
for (a, b), r in RL.items():
    assert abs(RL[b, a]-ph(a-b)*r) < 1e-12
    assert abs(r-ph(6+b)*sq((a+1)*(b+1))*sixj(2, a, 2, b, 2, 2)*sq(6)) < 1e-12
    if a == b:
        assert abs(r-0.5*sq(a/2*(a/2+1)*(a+1))) < 1e-12
print(f"<21|Lz|11> = {block(L,4,2)[1][1,0]:+.6f} hbar, <1 1 1 0|2 1> = {cg(2,2)[4][0,1,1]:+.6f}")
print(f"<10|Lz|00> = {block(L,2,0)[1][1,0]:+.6f} hbar, <0 0 1 0|1 0> = {cg(0,2)[2][0,1,1]:+.6f}")
for a, b in [(4, 4), (2, 2), (4, 2), (2, 4), (2, 0), (0, 2)]:
    print(f"<{a//2}||L||{b//2}> = {RL[a,b]:+.6f} hbar")
RLL = {}
for a in W:
    for b in W:
        ts = {c: term(2, 2, 4, a, b, c, RL[a, c], RL[c, b]) for c in W}
        direct = red(block(LL, a, b), 4, a, b); RLL[a, b] = sum(ts.values())
        assert abs(direct-RLL[a, b]) < 1e-12
        assert abs(red(block(Th, a, b), 4, a, b, tol)-thL*RLL[a, b]) < 5*tol
        if (a, b) in [(4, 4), (2, 2), (4, 2), (4, 0)]:
            for c, t in ts.items():
                if abs(t) > 1e-12:
                    print(f"J={a//2} J'={b//2} J''={c//2}: 6j={sixj(2,2,4,b,a,c):+.6f} term={t:+.6f} hbar^2")
            print(f"<{a//2}||[LxL]^2||{b//2}> sum {RLL[a,b]:+.6f}, explicit matrices {direct:+.6f} hbar^2")
au = constants.e*constants.physical_constants['Bohr radius'][0]**2
print(f"1 e a0^2 = {au:.5e} C m^2")
for a, ref in ((4, 1/6), (2, -1/2)):
    j = a/2; alpha = RLL[a, a]/jj2(j)
    naive = term(2, 2, 4, a, a, a, RL[a, a], RL[a, a])/jj2(j)
    assert abs(alpha-ref) < 1e-12 and abs(naive-0.25) < 1e-12
    top = j*(2*j-1)/sq(6); Q = thL*alpha*top; Qd = block(Th, a, a)[2][0, 0].real
    assert abs(Q-Qd) < tol
    print(f"J={a//2}: alpha={alpha:+.6f} (J''=J only: {naive:+.6f}), <JJ|[JxJ]^2_0|JJ>={top:.6f} hbar^2")
    print(f"J={a//2}: theta_J={thL*alpha:+.4f} e a0^2/hbar^2, J''=J only Theta_zz={thL*naive*top:+.4f} e a0^2")
    print(f"J={a//2}: Theta_zz(M=J) theorem {Q:+.4f}, integrals {Qd:+.4f} e a0^2 = {Q*au:+.3e} C m^2")
print("every check passed")
```

Printed output:

```
random tensors: 332 nonzero reduced elements, max error 3.6e-15
random tensors: max error of diagonal elements if only the initial multiplet is kept 11.401
j, <j||J||j> (hbar), {1 1 2;j j j}, <j||[JxJ]^2||j> matrix, formula (hbar^2)
  0.5  1.224745  +0.000000  0.000000  0.000000
  1.0  2.449490  +0.166667  2.236068  2.236068
  1.5  3.872983  -0.163299  5.477226  5.477226
  2.0  5.477226  +0.152753  10.246951  10.246951
  2.5  7.245688  -0.142539  16.733201  16.733201
j=2: <||[JxJ]^0||> = -7.745967, <||[JxJ]^1||> = -3.872983 hbar^2
p: l''=0 <1||C1||l''>=+1.000000 <l''||C1||1>=-1.000000 6j=+0.333333 term=-0.745356
p: l''=2 <1||C1||l''>=-1.414214 <l''||C1||1>=+1.414214 6j=+0.033333 term=-0.149071
p: <1||[C1xC1]^2||1>=-0.894427, <1||C2||1> theorem -1.095445 quadrature -1.095445
O 3P SA-CASSCF(4,3)/aug-cc-pVTZ energy = -74.80360 hartree
<r^2>_2p = 1.9834 a0^2, theta_L = 0.9717 e a0^2/hbar^2
Theta_zz(M_L=1) = +0.3967, Theta_zz(M_L=0) = -0.7933 e a0^2
max |Theta_q - theta_L [LxL]^2_q| = 1.3e-08 e a0^2
<21|Lz|11> = +0.500000 hbar, <1 1 1 0|2 1> = +0.707107
<10|Lz|00> = +0.816497 hbar, <0 0 1 0|1 0> = +1.000000
<2||L||2> = +2.738613 hbar
<1||L||1> = +1.224745 hbar
<2||L||1> = +1.581139 hbar
<1||L||2> = -1.581139 hbar
<1||L||0> = +1.414214 hbar
<0||L||1> = -1.414214 hbar
J=1 J'=1 J''=0: 6j=+0.333333 term=-1.490712 hbar^2
J=1 J'=1 J''=1: 6j=+0.166667 term=+0.559017 hbar^2
J=1 J'=1 J''=2: 6j=+0.033333 term=-0.186339 hbar^2
<1||[LxL]^2||1> sum -1.118034, explicit matrices -1.118034 hbar^2
J=2 J'=0 J''=1: 6j=+0.258199 term=+1.290994 hbar^2
<2||[LxL]^2||0> sum +1.290994, explicit matrices +1.290994 hbar^2
J=2 J'=1 J''=1: 6j=-0.223607 term=+0.968246 hbar^2
J=2 J'=1 J''=2: 6j=-0.100000 term=+0.968246 hbar^2
<2||[LxL]^2||1> sum +1.936492, explicit matrices +1.936492 hbar^2
J=2 J'=2 J''=1: 6j=+0.152753 term=-0.853913 hbar^2
J=2 J'=2 J''=2: 6j=+0.152753 term=+2.561738 hbar^2
<2||[LxL]^2||2> sum +1.707825, explicit matrices +1.707825 hbar^2
1 e a0^2 = 4.48655e-40 C m^2
J=2: alpha=+0.166667 (J''=J only: +0.250000), <JJ|[JxJ]^2_0|JJ>=2.449490 hbar^2
J=2: theta_J=+0.1619 e a0^2/hbar^2, J''=J only Theta_zz=+0.5950 e a0^2
J=2: Theta_zz(M=J) theorem +0.3967, integrals +0.3967 e a0^2 = +1.780e-40 C m^2
J=1: alpha=-0.500000 (J''=J only: +0.250000), <JJ|[JxJ]^2_0|JJ>=0.408248 hbar^2
J=1: theta_J=-0.4858 e a0^2/hbar^2, J''=J only Theta_zz=+0.0992 e a0^2
J=1: Theta_zz(M=J) theorem -0.1983, integrals -0.1983 e a0^2 = -8.899e-41 C m^2
every check passed
```
